## Appendix: Switching threshold and noise margins of a square-law CMOS inverter

### Problem

A silicon CMOS inverter runs from $V_{DD}$ = 5 V. Its thresholds are fixed at $V_{Tn}=|V_{Tp}|=V_T$ = 1 V. The transconductance parameters are assumed to be $k_n$ = 100 µA/V² and $k_p$ = 40 µA/V², each proportional to its channel width. The output drives no static load.

With gate overdrive $V_{ov}>0$ and drain–source voltage $V_{DS}$, both taken as positive magnitudes for the p-channel device, each transistor carries

$$I=\begin{cases}k\left(V_{ov}V_{DS}-\tfrac12V_{DS}^2\right), & V_{DS}\le V_{ov}\ \text{(triode)}\\ \tfrac12kV_{ov}^2, & V_{DS}\ge V_{ov}\ \text{(saturation)}\end{cases}$$

and $I=0$ for $V_{ov}\le0$.

(a) Find the switching threshold $V_M$, defined by $V_{in}=V_{out}=V_M$.

(b) The p-channel width is multiplied by $k_n/k_p$, which matches the transistors. Find $V_M$, the inputs $V_{IL}<V_{IH}$ at which $dV_{out}/dV_{in}=-1$, and the noise margins $NM_L=V_{IL}-V_{OL}$ and $NM_H=V_{OH}-V_{IH}$. Here $V_{OH}$ and $V_{OL}$ are the outputs for inputs at 0 and $V_{DD}$.

### Solution

**(a)** At $V_{in}=V_{out}$ each transistor has $V_{DS}=V_{ov}+V_T>V_{ov}$, so both are saturated. Equal currents require

$$\tfrac12k_n(V_M-V_{Tn})^2=\tfrac12k_p(V_{DD}-V_M-|V_{Tp}|)^2 .$$

Both overdrives are positive, so the positive square root gives

$$V_M=\frac{V_{Tn}+r\,(V_{DD}-|V_{Tp}|)}{1+r},\qquad r=\sqrt{k_p/k_n}.$$

Here $r$ = 0.632, and

$V_M$ = [1 V + 0.632 × (5 V − 1 V)]/(1 + 0.632) = **2.16 V**.

The current at this point is $\tfrac12k_n(V_M-V_T)^2$ = 67.5 µA.

**(b)** Matching gives $r=1$ and $V_M=V_{DD}/2$ = **2.50 V**.

For $V_T<V_{in}<V_{DD}/2$, take the n-channel transistor as saturated and the p-channel transistor as triode. With $u=V_{DD}-V_{out}$ and $b=V_{DD}-V_{in}-V_T$, equal currents give

$$(V_{in}-V_T)^2=2bu-u^2 .$$

The triode condition $u\le b$ selects the smaller root for $u$, hence

$$V_{out}=V_{in}+V_T+\sqrt{(V_{DD}-2V_{in})(V_{DD}-2V_T)} .$$

Since $V_{out}>V_{in}-V_T$, the n-channel transistor is indeed saturated. Differentiation gives

$$\frac{dV_{out}}{dV_{in}}=1-\sqrt{\frac{V_{DD}-2V_T}{V_{DD}-2V_{in}}} .$$

Setting this slope to $-1$ requires $V_{DD}-2V_T=4(V_{DD}-2V_{in})$, so

$$V_{IL}=\frac{3V_{DD}+2V_T}{8} .$$

Replacing $V_{in}$ by $V_{DD}-V_{in}$ and $V_{out}$ by $V_{DD}-V_{out}$ exchanges the roles of the matched transistors and preserves the slope. Therefore

$$V_{IH}=V_{DD}-V_{IL}=\frac{5V_{DD}-2V_T}{8} .$$

With the input at either rail, one transistor is off. The other carries no current and has $V_{DS}=0$, so $V_{OH}=V_{DD}$ and $V_{OL}=0$. Thus

$$NM_L=NM_H=\frac{3V_{DD}+2V_T}{8} .$$

Numerically:

- $V_{IL}$ = (3 × 5 V + 2 × 1 V)/8 = **2.125 V**
- $V_{IH}$ = (5 × 5 V − 2 × 1 V)/8 = **2.875 V**
- $NM_L$ = 2.125 V − 0 V = **2.125 V**
- $NM_H$ = 5 V − 2.875 V = **2.125 V**